# Migration activation volume from the pressure dependence of interstitial diffusivity: verification in Python

```python
"""
Result under test, for a dilute interstitial with D = a^2 nu exp(-G_m/kT):
    V_m = dG_m/dp = -kT dlnD/dp + kT*kappa*(gamma - 2/3)
D diffusivity, a jump length, nu frequency along the path in the well,
G_m migration free energy, V_m migration activation volume, p pressure,
kappa compressibility, gamma = -dln(nu)/dln(volume).
Model: channel with a cosine barrier and two transverse vibrations.
D(p) is found from configuration integrals; V_m is found separately from
the equilibrium volumes of a finite crystal holding the interstitial.
SI units inside; j is the volume relative to that at zero pressure.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

kB, h, eV = sc.k, sc.h, sc.e
GPa, A3 = 1e9, 1e-30

# Rough elastic constants typical of AlN
C11, C12, C13, C33 = 400*GPa, 140*GPa, 110*GPa, 390*GPa
stiffness = np.array([[C11, C12, C13], [C12, C11, C13], [C13, C13, C33]])
kappa_axes = np.linalg.solve(stiffness, np.ones(3))
kappa = kappa_axes.sum()
kappa_c = kappa_axes[2]
closed = (C11 + C12 + 2*C33 - 4*C13)/(C33*(C11 + C12) - 2*C13**2)
assert abs(kappa/closed - 1) < 1e-12
B, Bprime = 1/kappa, 4.0

# Chosen model parameters
T0 = 1100.0
mass = 16*sc.atomic_mass
a0 = 0.25e-9
E0, q0 = 2.5*eV, 2.0
nu_well, nu_saddle = 8e12, 12e12        # transverse frequencies
g_well, g_saddle = 1.2, 1.8             # their Grueneisen parameters
E_insert, q_insert = 4.0*eV, 3.0        # insertion energy and exponent
cell = 21*A3                            # host volume per formula unit


def rel_volume(p):
    return (1 + Bprime*p/B)**(-1/Bprime)


def log_integrals(j, T, q):
    """Logs of integrals: saddle plane, well-bottom plane, whole well."""
    a = a0*j**(1/3)
    barrier = E0*j**(-q)
    k_w = mass*(2*np.pi*nu_well)**2*j**(-2*g_well)
    k_s = mass*(2*np.pi*nu_saddle)**2*j**(-2*g_saddle)
    s = np.linspace(-0.5, 0.5, 401)     # position along path / a
    y = np.linspace(-0.14e-9, 0.14e-9, 161)
    k_perp = k_w*np.cos(np.pi*s)**2 + k_s*np.sin(np.pi*s)**2
    boltz = np.exp(-0.5*k_perp[:, None]*y[None, :]**2/(kB*T))
    transverse = (boltz.sum(axis=1)*(y[1] - y[0]))**2
    plane = transverse*np.exp(-barrier*np.sin(np.pi*s)**2/(kB*T))
    whole = plane[:-1].sum()*(s[1] - s[0])*a
    return {"saddle": np.log(plane[0]), "bottom": np.log(plane[200]),
            "well": np.log(whole)}


def ln_rate(p, T, q):
    z = log_integrals(rel_volume(p), T, q)
    return 0.5*np.log(kB*T/(2*np.pi*mass)) + z["saddle"] - z["well"]


def ln_D(p, T=T0, q=q0):
    return ln_rate(p, T, q) + 2*np.log(a0*rel_volume(p)**(1/3))


def slope_at_zero(f, dp=0.01*GPa):
    return (f(dp) - f(-dp))/(2*dp)


def apparent_volume(T, q):
    return -kB*T*slope_at_zero(lambda p: ln_D(p, T, q))


def migration_volume(T, q):
    """Pressure derivative of the free-energy difference of the planes."""
    def G(p):
        z = log_integrals(rel_volume(p), T, q)
        return -kB*T*(z["saddle"] - z["bottom"])
    return slope_at_zero(G)


def crystal_volume(state, N, T=T0, q=q0):
    """Zero-pressure volume of N host cells plus one interstitial."""
    def F(j):
        return E_insert*j**(-q_insert) - kB*T*log_integrals(j, T, q)[state]

    def balance(j):
        d = 1e-4
        dF = (F(j + d) - F(j - d))/(2*d)
        return (B/Bprime*(j**(-Bprime) - 1) - dF/(N*cell))/GPa
    return N*cell*brentq(balance, 0.9, 1.1, xtol=1e-15, rtol=1e-15)


def path_frequency(j, q=q0):
    return np.sqrt(E0*j**(-q)/(2*mass))/(a0*j**(1/3))


kT = kB*T0
gamma = q0/2 + 1/3

# Harmonic frequency from the curvature of the potential
dx = 1e-4*a0
curv = 2*E0*np.sin(np.pi*dx/a0)**2/dx**2
assert abs(np.sqrt(curv/mass)/(2*np.pi)/path_frequency(1.0) - 1) < 1e-6
gamma_num = -(np.log(path_frequency(1.001))
              - np.log(path_frequency(0.999)))/np.log(1.001/0.999)
assert abs(gamma_num - gamma) < 1e-8

# Mean one-way speed from the Maxwell distribution (reduced speed)
speed = quad(lambda u: u*np.exp(-u*u/2)/np.sqrt(2*np.pi), 0, 12)[0]
assert abs(speed - 1/np.sqrt(2*np.pi)) < 1e-10

# Random walk: master equation on a chain, unit rate each way
n = 81
W = np.diag(np.ones(n - 1), 1) + np.diag(np.ones(n - 1), -1)
W -= np.diag(W.sum(axis=0))
walk_time = 3.0
prob = expm(W*walk_time)[:, n//2]
msd = np.sum(prob*(np.arange(n) - n//2)**2)
assert abs(msd/(2*walk_time) - 1) < 1e-9

# Main result against crystal volumes
V_app = apparent_volume(T0, q0)
correction = kT*kappa*(gamma - 2/3)
V_formula = V_app + correction
V_plane = migration_volume(T0, q0)
vols = {N: {s: crystal_volume(s, N) for s in ("saddle", "bottom", "well")}
        for N in (1000, 10000)}
V_cryst = {N: v["saddle"] - v["bottom"] for N, v in vols.items()}
err = {N: V_cryst[N] - V_plane for N in V_cryst}
assert 8 < err[1000]/err[10000] < 12          # finite-size error ~ 1/N
V_direct = V_cryst[10000]
# Remaining difference: anharmonicity of order kT/E and 1/N
assert abs(V_formula - V_direct) < 0.05*kT*kappa
assert abs(V_app - V_direct) > 8*abs(V_formula - V_direct)
V_model = kappa*(q0*E0 + 2*kT*(g_saddle - g_well))
assert abs(V_model/V_plane - 1) < 1e-5

# Dilation by the path vibration, and the Eyring convention
dilation = vols[10000]["well"] - vols[10000]["bottom"]
assert abs(dilation/(kT*kappa*gamma) - 1) < 0.04
V_eyring = -kT*slope_at_zero(lambda p: ln_rate(p, T0, q0))
assert abs(V_eyring - (vols[10000]["saddle"] - vols[10000]["well"])) \
    < 5e-4*V_eyring
assert abs(V_eyring - (V_plane - kT*kappa*gamma)) < 0.05*kT*kappa

# Anharmonic remainder, in units of kT*kappa, must fall in proportion to T


def remainder(T):
    formula = apparent_volume(T, q0) + kB*T*kappa*(gamma - 2/3)
    return (migration_volume(T, q0) - formula)/(kB*T*kappa)


rem_hot, rem_cold = remainder(T0), remainder(T0/4)
assert 2.5 < rem_hot/rem_cold < 6

# Barrier almost insensitive to volume: correction changes sign
q_soft = 0.05
corr_soft = kT*kappa*(q_soft/2 + 1/3 - 2/3)
V_app_soft = apparent_volume(T0, q_soft)
V_soft = (crystal_volume("saddle", 10000, q=q_soft)
          - crystal_volume("bottom", 10000, q=q_soft))
assert corr_soft < 0 and V_soft < V_app_soft
assert abs(V_app_soft + corr_soft - V_soft) < 0.3*abs(corr_soft)

# Straight-line fit over a finite pressure range
p_max = 2*GPa
p_runs = np.linspace(0, p_max, 5)
V_fit = -kT*np.polyfit(p_runs/GPa, [ln_D(p) for p in p_runs], 1)[0]/GPa
assert abs(V_fit/V_app - 1) < 0.05

# Barrier film under biaxial compression
film_stress = 2*GPa
p_film = 2*film_stress/3
ratio_film = np.exp(ln_D(p_film) - ln_D(0.0))
ratio_linear = np.exp(-p_film*V_app/kT)
assert abs(ratio_film/ratio_linear - 1) < 0.02
D0 = np.exp(ln_D(0.0))
anneal = 60.0
spread0 = np.sqrt(2*D0*anneal)
spread_film = np.sqrt(2*D0*ratio_film*anneal)

# Sizes of neglected effects


def ln_quantum(p):
    """Log of quantum/classical rate, harmonic modes, parabolic barrier."""
    j = rel_volume(p)
    u_path = h*path_frequency(j)/kT/2
    u_w = h*nu_well*j**(-g_well)/kT/2
    u_s = h*nu_saddle*j**(-g_saddle)/kT/2
    return (np.log(np.sinh(u_path)/u_path) + 2*np.log(np.sinh(u_w)/u_w)
            - 2*np.log(np.sinh(u_s)/u_s) + np.log(u_path/np.sin(u_path)))


def ln_transmission(p):
    """Kramers factor; friction fixed at the zero-pressure barrier rate."""
    r = path_frequency(1.0)/path_frequency(rel_volume(p))
    return np.log(np.sqrt(1 + r*r/4) - r/2)


dV_quantum = kT*slope_at_zero(ln_quantum)
dV_recross = kT*slope_at_zero(ln_transmission)
T_cross = h*path_frequency(1.0)/(2*np.pi*kB)
dV_aniso = kT*(kappa/3 - kappa_c)
dV_temp = kT*(ln_D(0.0, T0 + 1) - ln_D(0.0))/p_max
assert abs(dV_temp/(E0/(T0*p_max)) - 1) < 0.02
gamma_host = 1.0
corr_host = kT*kappa*(gamma_host - 2/3)
field = 1e8                                  # V/m, equal to 1 MV/cm
tilt = sc.e*field*a0/2


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (rough AlN elasticity, chosen defect parameters)")
print("C11, C12, C13, C33:",
      ", ".join(f"{c/GPa:.0f}" for c in (C11, C12, C13, C33)), "GPa")
show("temperature", T0, "K", ".0f")
show("interstitial mass", mass/sc.atomic_mass, "u", ".0f")
show("jump length", a0*1e9, "nm", ".2f")
show("barrier E", E0/eV, "eV", ".2f")
show("barrier volume exponent q", q0, "", ".2f")
print(f"transverse frequency well, saddle: {nu_well/1e12:.0f}, "
      f"{nu_saddle/1e12:.0f} THz")
print(f"transverse Grueneisen well, saddle: {g_well}, {g_saddle}")
print(f"insertion energy, exponent: {E_insert/eV:.1f} eV, {q_insert:.0f}")
print(f"host cell volume: {cell/A3:.0f} A^3; B' = {Bprime:.0f}")
print("RESULTS AT ZERO PRESSURE")
show("bulk modulus 1/kappa", B/GPa, "GPa", ".1f")
show("kT", kT/eV, "eV", ".5f")
show("kT*kappa", kT*kappa/A3, "A^3", ".5f")
show("path frequency nu", path_frequency(1.0)/1e12, "THz", ".2f")
show("path Grueneisen gamma", gamma)
show("diffusivity D", D0*1e4, "cm^2/s", ".3e")
show("dlnD/dp", -V_app/kT*GPa, "1/GPa", ".5f")
show("apparent volume -kT dlnD/dp", V_app/A3, "A^3")
show("frequency part kT*kappa*gamma", kT*kappa*gamma/A3, "A^3")
show("jump-length part -2kT*kappa/3", -2*kT*kappa/3/A3, "A^3")
show("total correction", correction/A3, "A^3")
show("correction / V_m", 100*correction/V_formula, "%", ".2f")
show("V_m from formula", V_formula/A3, "A^3")
show("V_m from formula, molar", V_formula*sc.N_A*1e6, "cm^3/mol", ".3f")
show("V_m from crystal volumes, N=1000", V_cryst[1000]/A3, "A^3")
show("V_m from crystal volumes, N=10000", V_direct/A3, "A^3")
show("V_m from plane free energies", V_plane/A3, "A^3")
show("dilation by path vibration", dilation/A3, "A^3")
show("Eyring activation volume", V_eyring/A3, "A^3")
print("NEARLY PRESSURE-INSENSITIVE BARRIER")
show("exponent q", q_soft, "", ".2f")
show("apparent volume", V_app_soft/A3, "A^3")
show("correction", corr_soft/A3, "A^3")
show("V_m from crystal volumes", V_soft/A3, "A^3")
print("PRESSURE RUNS AND FILM")
show("apparent volume, line fit 0-2 GPa", V_fit/A3, "A^3")
show("biaxial compressive stress", film_stress/GPa, "GPa", ".1f")
show("mean pressure in film", p_film/GPa, "GPa", ".3f")
show("D(film)/D(0), quadrature", ratio_film)
show("D(film)/D(0), exponential law", ratio_linear)
print(f"rms spread in {anneal:.0f} s, free and stressed: "
      f"{spread0*1e9:.2f}, {spread_film*1e9:.2f} nm")
print("NEGLECTED EFFECTS (shift of V_m unless stated)")
show("anharmonicity", rem_hot*kT*kappa/A3, "A^3", ".5f")
show("quantum vibration and tunnelling", dV_quantum/A3, "A^3", ".5f")
show("tunnelling crossover temperature", T_cross, "K", ".0f")
show("recrossing, friction = barrier rate", dV_recross/A3, "A^3", ".5f")
show("anisotropic compression, c axis", dV_aniso/A3, "A^3", ".5f")
show("1 K error between 0 and 2 GPa", dV_temp/A3, "A^3")
show("correction if host gamma = 1 is used", corr_host/A3, "A^3")
print(f"film D ratio, directional limits: "
      f"{np.exp(-film_stress*V_app/kT):.3f} to 1")
show("D factor, charge e in 1 MV/cm", np.cosh(tilt/kT))
print("all good")
```

Printed output:

```
INPUTS (rough AlN elasticity, chosen defect parameters)
C11, C12, C13, C33: 400, 140, 110, 390 GPa
temperature: 1100 K
interstitial mass: 16 u
jump length: 0.25 nm
barrier E: 2.50 eV
barrier volume exponent q: 2.00
transverse frequency well, saddle: 8, 12 THz
transverse Grueneisen well, saddle: 1.2, 1.8
insertion energy, exponent: 4.0 eV, 3
host cell volume: 21 A^3; B' = 4
RESULTS AT ZERO PRESSURE
bulk modulus 1/kappa: 211.8 GPa
kT: 0.09479 eV
kT*kappa: 0.07170 A^3
path frequency nu: 10.98 THz
path Grueneisen gamma: 1.3333
diffusivity D: 1.086e-14 cm^2/s
dlnD/dp: -0.25143 1/GPa
apparent volume -kT dlnD/dp: 3.8185 A^3
frequency part kT*kappa*gamma: 0.0956 A^3
jump-length part -2kT*kappa/3: -0.0478 A^3
total correction: 0.0478 A^3
correction / V_m: 1.24 %
V_m from formula: 3.8663 A^3
V_m from formula, molar: 2.328 cm^3/mol
V_m from crystal volumes, N=1000: 3.8644 A^3
V_m from crystal volumes, N=10000: 3.8676 A^3
V_m from plane free energies: 3.8680 A^3
dilation by path vibration: 0.0973 A^3
Eyring activation volume: 3.7707 A^3
NEARLY PRESSURE-INSENSITIVE BARRIER
exponent q: 0.05
apparent volume: 0.1994 A^3
correction: -0.0221 A^3
V_m from crystal volumes: 0.1806 A^3
PRESSURE RUNS AND FILM
apparent volume, line fit 0-2 GPa: 3.7828 A^3
biaxial compressive stress: 2.0 GPa
mean pressure in film: 1.333 GPa
D(film)/D(0), quadrature: 0.7167
D(film)/D(0), exponential law: 0.7152
rms spread in 60 s, free and stressed: 11.42, 9.67 nm
NEGLECTED EFFECTS (shift of V_m unless stated)
anharmonicity: 0.00166 A^3
quantum vibration and tunnelling: -0.00047 A^3
tunnelling crossover temperature: 84 K
recrossing, friction = barrier rate: 0.04275 A^3
anisotropic compression, c axis: -0.00217 A^3
1 K error between 0 and 2 GPa: 0.1820 A^3
correction if host gamma = 1 is used: 0.0239 A^3
film D ratio, directional limits: 0.605 to 1
D factor, charge e in 1 MV/cm: 1.0087
all good
```
